# The Hermitian Rashba Ring: Radial Projection, Levels and Aharonov-Casher Phases: a numerical check

```python
"""Rashba ring: Hermitian one-dimensional Hamiltonian and its levels.

Result under test, in units of E_a = hbar^2/(2 m a^2):
  H = P^2 + Q [sigma_r P - (i/2) sigma_phi],  P = -i d/dphi + f
  E = (J + mu sqrt(1+Q^2)/2)^2 - Q^2/4,  J = j + f,  j half-integer, mu = +-1
  Aharonov-Casher phase Phi_mu = -pi [1 + mu sqrt(1+Q^2)]
Symbols: a ring radius, m mass, alpha Rashba constant, Q = 2 m alpha a/hbar^2,
f flux in units h/e, w radial oscillator length (in units of a in functions).
Virtual radial excitations add the common constant -Q^2/4 in a thin ring.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]], complex)
SZ = np.diag([1.0 + 0j, -1.0])


def level(j, mu, Q, f=0.0):
    return (j + f + mu * np.sqrt(1 + Q**2) / 2)**2 - Q**2 / 4


def naive_level(j, sign, Q, f=0.0):
    J = j + f
    return J**2 + 0.25 + sign * np.sqrt(J**2 + Q**2 * (J**2 - 0.25) + 0j)


def fourier_ring(Q, f=0.0, keep_term=True, ratio=0.0, zeeman=0.0, M=22):
    """Ring operator in plane waves; ratio = Dresselhaus/Rashba constant."""
    n = np.arange(-M, M + 1)
    P = np.diag(n + f).astype(complex)
    up = np.eye(len(n), k=-1, dtype=complex)      # multiplication by exp(i phi)
    cos, sin = (up + up.T) / 2, (up - up.T) / 2j
    s_r = np.kron(cos, SX) + np.kron(sin, SY)
    s_phi = -np.kron(sin, SX) + np.kron(cos, SY)
    P2 = np.kron(P, np.eye(2))
    H = P2 @ P2 + Q * s_r @ P2
    if keep_term:
        H = H - 0.5j * Q * s_phi
    if ratio:
        s_d = -np.kron(sin, SX) - np.kron(cos, SY)
        H = H + ratio * Q * (s_d @ P2 + P2 @ s_d) / 2
        # what the Dresselhaus term adds to the virtual radial excitations
        up2 = np.eye(len(n), k=-2, dtype=complex)
        sin2 = (up2 - up2.T) / 2j
        extra = ratio**2 * np.eye(len(n)) + 2 * ratio * sin2
        H = H - Q**2 / 4 * np.kron(extra, np.eye(2))
    return H + zeeman * np.kron(np.eye(len(n)), SZ)


def planar_ring(j, f, Q, w, nb=8):
    """Planar ring with nb radial modes; energies above the spinless l=0 level."""
    r = np.linspace(max(0.02, 1 - 9 * w), 1 + 9 * w, 4001)
    dr = r[1] - r[0]
    x = (r - 1) / w
    h = [np.pi**-0.25 * np.exp(-x**2 / 2)]
    h.append(np.sqrt(2) * x * h[0])
    for k in range(1, nb):
        h.append(np.sqrt(2 / (k + 1)) * x * h[k] - np.sqrt(k / (k + 1)) * h[k - 1])
    R, D = [], []
    for k in range(nb):
        lower = np.sqrt(k / 2) * h[k - 1] if k else 0
        dh = (lower - np.sqrt((k + 1) / 2) * h[k + 1]) / w
        R.append(h[k] / np.sqrt(r * w))
        D.append((dh - h[k] / (2 * r)) / np.sqrt(r * w))
    R, D = np.array(R), np.array(D)
    base = (D * r) @ D.T * dr + (R * r * (r - 1)**2 / w**4) @ R.T * dr
    inv2 = (R / r) @ R.T * dr
    inv1 = R @ R.T * dr
    grad = (R * r) @ D.T * dr
    l1, l2 = j - 0.5 + f, j + 0.5 + f
    ud = Q * (grad + l2 * inv1)
    du = Q * (-grad + l1 * inv1)
    assert np.max(abs(ud - du.T)) < 1e-5
    H = np.block([[base + l1**2 * inv2, ud], [du, base + l2**2 * inv2]])
    return np.linalg.eigvalsh((H + H.T) / 2) - np.linalg.eigvalsh(base)[0]


# --- polar form of the Cartesian Rashba operator, on a polynomial spinor
X, Y = sp.symbols("x y", real=True)
rr, ph = sp.symbols("r phi", positive=True)
spinor = sp.Matrix([X**2 * Y + sp.I * X, X * Y**2 - Y])
sx, sy = sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]])
to_polar = {X: rr * sp.cos(ph), Y: rr * sp.sin(ph)}
cart = (-sp.I * (sx * spinor.diff(Y) - sy * spinor.diff(X))).subs(to_polar)
pol = spinor.subs(to_polar)
sig_r = sp.cos(ph) * sx + sp.sin(ph) * sy
polar = -sp.I * sig_r * pol.diff(ph) / rr + sp.I * sig_r.diff(ph) * pol.diff(rr)
assert all(sp.simplify(sp.expand(e)) == 0 for e in (cart - polar))

# --- projection on a lopsided radial mode, from Cartesian derivatives
def mode(r):
    return r**3 * np.exp(-4 * r)


rad = np.linspace(0.002, 8, 4000)
ang = 2 * np.pi * np.arange(16) / 16
RG, AG = np.meshgrid(rad, ang, indexing="ij")
XG, YG = RG * np.cos(AG), RG * np.sin(AG)
step = 1e-4
weight = RG * (rad[1] - rad[0]) * (ang[1] - ang[0])


def wave(x, y, n):
    r = np.hypot(x, y)
    return mode(r) * ((x + 1j * y) / r)**n


def k_apply(n):
    kx = -1j * (wave(XG + step, YG, n) - wave(XG - step, YG, n)) / (2 * step)
    ky = -1j * (wave(XG, YG + step, n) - wave(XG, YG - step, n)) / (2 * step)
    return kx, ky


norm = np.sum(mode(RG)**2 * weight)
mean_inv = np.sum(mode(RG)**2 / RG * weight) / norm
slope = (mode(RG + step) - mode(RG - step)) / (2 * step)
mean_dr = np.sum(mode(RG) * slope * weight) / norm
assert abs(mean_dr + mean_inv / 2) < 1e-5
m_up = 1
kx, ky = k_apply(m_up + 1)
elem_ud = np.sum(wave(XG, YG, m_up).conj() * (ky + 1j * kx) * weight) / norm
kx, ky = k_apply(m_up)
elem_du = np.sum(wave(XG, YG, m_up + 1).conj() * (ky - 1j * kx) * weight) / norm
assert abs(elem_ud / mean_inv - (m_up + 0.5)) < 1e-5
assert abs(elem_du / mean_inv - (m_up + 0.5)) < 1e-5

# --- ring spectra, correct and naive, against plane-wave diagonalization
halves = np.arange(-20, 20) + 0.5
for Qt, ft in [(0.7, 0.0), (1.3, 0.2), (3.1, 0.5)]:
    H = fourier_ring(Qt, ft)
    assert np.max(abs(H - H.conj().T)) < 1e-12
    formula = np.sort([level(j, mu, Qt, ft) for j in halves for mu in (-1, 1)])
    assert np.allclose(np.linalg.eigvalsh(H)[:24], formula[:24], atol=1e-9)
Qt = 1.3
H_naive = fourier_ring(Qt, 0.0, keep_term=False)
assert np.max(abs(H_naive - H_naive.conj().T)) > 0.5
ev = np.linalg.eigvals(H_naive)
assert np.max(abs(ev.imag)) < 1e-6
formula = np.sort([naive_level(j, s, Qt).real for j in halves for s in (-1, 1)])
assert np.allclose(np.sort(ev.real)[:20], formula[:20], atol=1e-6)
ev_half = np.linalg.eigvals(fourier_ring(Qt, 0.5, keep_term=False))
assert abs(np.max(ev_half.imag) - Qt / 2) < 1e-6


# --- spin transport round the ring: total, dynamical and geometric phases
def transport_phases(Q, steps=4000):
    d = 2 * np.pi / steps
    c, s = np.cos(Q * d / 2), np.sin(Q * d / 2)
    total = np.eye(2, dtype=complex)
    path = [total]
    for k in range(steps):
        p = (k + 0.5) * d
        total = (c * np.eye(2) - 1j * s * (np.cos(p) * SX + np.sin(p) * SY)) @ total
        path.append(total)
    vals, vecs = np.linalg.eig(total)
    out = {}
    for i in range(2):
        chi = np.array([U @ vecs[:, i] for U in path[:-1]])
        p = d * np.arange(steps)
        s_r = 2 * np.real(chi[:, 0].conj() * np.exp(-1j * p) * chi[:, 1])
        s_z = abs(chi[:, 0])**2 - abs(chi[:, 1])**2
        links = np.sum(chi.conj() * np.roll(chi, -1, axis=0), axis=1)
        mu = int(np.sign(np.mean(s_r)))
        dyn = -Q / 2 * np.sum(s_r) * d
        geo = -np.sum(np.angle(links))
        out[mu] = (np.angle(vals[i]), dyn, geo, np.mean(s_z))
    return out


def same_phase(p, q):
    return abs(np.exp(1j * p) - np.exp(1j * q)) < 1e-4


for Qt in (0.6, 1.3, 2.7):
    root = np.sqrt(1 + Qt**2)
    found = transport_phases(Qt)
    assert set(found) == {-1, 1}
    for mu, (tot, dyn, geo, s_z) in found.items():
        assert same_phase(tot, -np.pi * (1 + mu * root))
        assert abs(dyn + np.pi * mu * Qt**2 / root) < 1e-4
        assert same_phase(geo, -np.pi * (1 + mu / root))
        assert same_phase(geo, -np.pi * (1 - s_z))
        assert same_phase(tot, dyn + geo)

# --- planar ring with many radial modes: thin limit with the extra constant
Qt, jt, ft = 1.3, 1.5, 0.2
target = np.sort([level(jt, mu, Qt, ft) - Qt**2 / 4 for mu in (-1, 1)])
wide = planar_ring(jt, ft, Qt, 0.04)[:2]
thin = planar_ring(jt, ft, Qt, 0.02)[:2]
error_wide = np.linalg.norm(wide - target)
error_thin = np.linalg.norm(thin - target)
error_ratio = error_wide / error_thin
assert 3.5 < error_ratio < 4.5
# remaining error of the extrapolation is of fourth order in the width
thin_limit = (4 * thin - wide) / 3
assert np.max(abs(thin_limit - target)) < 2e-4

# --- worked example: rough values for a ring in an InGaAs quantum well
mass, alpha, radius, width = 0.05, 10.0, 100.0, 15.0    # m_e, meV nm, nm, nm
beta, g_size, gap, eps_r = 2.0, 4.0, 800.0, 14.0        # meV nm, -, meV, -
mobility, temperature = 1.0e5, 0.3                      # cm2/Vs, K
meV = 1e-3 * const.e
kin = const.hbar**2 / (2 * mass * const.m_e) / meV * 1e18   # meV nm^2
Ea = kin / radius**2
Q = alpha * radius / kin
root = np.sqrt(1 + Q**2)
w = width / radius
mode_gap = 2 * kin / width**2
shift = Ea * Q**2 / 4
print(f"mass {mass} m_e; alpha {alpha} meV nm; radius {radius} nm; width {width} nm")
print(f"hbar^2/2m = {kin:.2f} meV nm^2; E_a = {Ea:.5f} meV; Q = {Q:.4f}")
print(f"sqrt(1+Q^2) = {root:.4f}; radial mode spacing = {mode_gap:.3f} meV")
print(f"common shift from virtual radial modes = {-shift:.5f} meV")
for mu in (-1, 1):
    phase = -np.pi * (1 + mu * root)
    dyn, geo = -np.pi * mu * Q**2 / root, -np.pi * (1 + mu / root)
    tilt = np.degrees(np.arccos(-mu / root))
    print(f"mu {mu:+d}, thin ring: AC phase {phase:.4f} rad = dynamical {dyn:.4f}"
          f" + geometric {geo:.4f}; spin angle from z {tilt:.2f} deg")
print("levels at f=0 in meV (each also at -j,-mu); planar has common shift removed")
print("   j   mu   formula    naive    planar ring of finite width")
for j in (0.5, 1.5, 2.5):
    planar = planar_ring(j, 0.0, Q, w)[:2] * Ea + shift
    for i, mu in enumerate((-1, 1)):
        print(f"  {j:.1f}  {mu:+d}  {Ea * level(j, mu, Q):9.5f}"
              f"  {Ea * naive_level(j, mu, Q).real:9.5f}  {planar[i]:9.5f}")
naive_half = Ea * naive_level(-0.5, 1, Q, 0.5)
print(f"naive level j=-1/2 at f=1/2: {naive_half.real:.5f} + {naive_half.imag:.5f} i meV")

flux_min = (root - 1) / 2
area = np.pi * (radius * 1e-9)**2
field = flux_min * const.h / const.e / area
print(f"thin ring without Zeeman term: branch n=0, mu=-1 has its minimum at f = {flux_min:.4f}, B = {1e3 * field:.2f} mT")
top = 8.5
E_top = Ea * level(top, -1, Q)
spacing = E_top - Ea * level(top - 1, -1, Q)
planar_top = planar_ring(top, 0.0, Q, w)[0] * Ea + shift
spectrum = np.linalg.eigvalsh(fourier_ring(Q)) * Ea
count = int(np.sum(spectrum <= E_top + 1e-9))
print(f"level j=8.5, mu=-1: formula {E_top:.4f} meV, planar ring {planar_top:.4f} meV")
print(f"spacing below it on its branch {spacing:.4f} meV; states up to it {count}")

with_beta = np.linalg.eigvalsh(fourier_ring(Q, ratio=beta / alpha)) * Ea
change = abs(with_beta - spectrum)
mu_B = const.physical_constants["Bohr magneton"][0]
zeeman = g_size * mu_B * field / 2 / meV
tau = mass * const.m_e * mobility * 1e-4 / const.e
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * eps_r * radius * 1e-9) / meV
print("neglected effects, with rough material values:")
print(f"Dresselhaus {beta} meV nm: largest shift, lowest 6 states {change[:6].max():.5f} meV")
print(f"  largest shift, lowest {count} states {change[:count].max():.5f} meV")
print(f"Zeeman energy g mu_B B/2, |g| = {g_size}, at the B above: {zeeman:.5f} meV")
print(f"nonparabolicity (E_top + half mode spacing)/gap, gap {gap} meV:"
      f" {(E_top + mode_gap / 2) / gap:.4f}")
print(f"thermal energy at {temperature} K: {const.k * temperature / meV:.5f} meV")
print(f"disorder hbar/tau at {mobility:.0f} cm2/Vs: {const.hbar / tau / meV:.4f} meV")
print(f"Coulomb e^2/(4 pi eps a), eps_r = {eps_r}: {coulomb:.4f} meV")
print(f"tests: <d/dr>/<1/r> = {mean_dr / mean_inv:.6f}; projected elements/<1/r> ="
      f" {elem_ud.real / mean_inv:.5f}, {elem_du.real / mean_inv:.5f}")
print(f"tests: planar-ring error ratio on halving the width = {error_ratio:.3f}")
print("all assertions hold")
```

Running it gives:

```
mass 0.05 m_e; alpha 10.0 meV nm; radius 100.0 nm; width 15.0 nm
hbar^2/2m = 762.00 meV nm^2; E_a = 0.07620 meV; Q = 1.3123
sqrt(1+Q^2) = 1.6499; radial mode spacing = 6.773 meV
common shift from virtual radial modes = -0.03281 meV
mu -1, thin ring: AC phase 2.0418 rad = dynamical 3.2793 + geometric -1.2375; spin angle from z 52.69 deg
mu +1, thin ring: AC phase -8.3250 rad = dynamical -3.2793 + geometric -5.0457; spin angle from z 127.31 deg
levels at f=0 in meV (each also at -j,-mu); planar has common shift removed
   j   mu   formula    naive    planar ring of finite width
  0.5  -1   -0.02476    0.00000   -0.02454
  0.5  +1    0.10096    0.07620    0.10344
  1.5  -1    0.00191    0.00866    0.00526
  1.5  +1    0.37908    0.37234    0.38859
  2.5  -1    0.18099    0.18499    0.19237
  2.5  +1    0.80961    0.80560    0.82925
naive level j=-1/2 at f=1/2: 0.01905 + 0.05000 i meV
thin ring without Zeeman term: branch n=0, mu=-1 has its minimum at f = 0.3250, B = 42.78 mT
level j=8.5, mu=-1: formula 4.4558 meV, planar ring 4.4708 meV
spacing below it on its branch 1.0935 meV; states up to it 32
neglected effects, with rough material values:
Dresselhaus 2.0 meV nm: largest shift, lowest 6 states 0.00840 meV
  largest shift, lowest 32 states 0.03487 meV
Zeeman energy g mu_B B/2, |g| = 4.0, at the B above: 0.00495 meV
nonparabolicity (E_top + half mode spacing)/gap, gap 800.0 meV: 0.0098
thermal energy at 0.3 K: 0.02585 meV
disorder hbar/tau at 100000 cm2/Vs: 0.2315 meV
Coulomb e^2/(4 pi eps a), eps_r = 14.0: 1.0285 meV
tests: <d/dr>/<1/r> = -0.500000; projected elements/<1/r> = 1.50000, 1.50000
tests: planar-ring error ratio on halving the width = 3.997
all assertions hold
```
